# Energy retained by argon backscattered from a single tungsten atom: a numerical check

```python
"""
Result under test: argon (mass M1) scattered elastically through 180 degrees
by one free tungsten atom (mass M2 > M1) at rest retains the energy fraction
    K = ((M2 - M1) / (M2 + M1))**2, about 0.41.
For a laboratory angle theta and M2 > M1:
    K(theta) = ((M1 cos(theta) + sqrt(M2^2 - M1^2 sin(theta)^2))/(M1 + M2))^2.
Independent road: Newton's equations for both atoms in the laboratory frame
with a repulsive pair potential. Units: eV, angstrom, femtosecond.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Standard atomic weights (u) and atomic numbers: input data
MASS = {"Ar": 39.948, "W": 183.84, "Be": 9.0122}
CHARGE = {"Ar": 18, "W": 74, "Be": 4}
U_MASS = const.atomic_mass * 1e10 / const.e          # eV fs^2 / angstrom^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
HBAR = const.hbar / const.e * 1e15                   # eV fs
START = 12.0                                         # angstrom

ZBL_C = np.array([0.18175, 0.50986, 0.28022, 0.02817])
ZBL_D = np.array([3.19980, 0.94229, 0.40290, 0.20162])


def zbl(target):
    """Return a function r -> (potential, repulsive force) for Ar + target."""
    z1, z2 = CHARGE["Ar"], CHARGE[target]
    length = 0.88534 * BOHR / (z1**0.23 + z2**0.23)
    strength = COULOMB * z1 * z2

    def pair(r):
        terms = ZBL_C * np.exp(-ZBL_D * r / length)
        screen = terms.sum()
        slope = (terms * ZBL_D).sum() / length
        return strength * screen / r, strength * (screen / r**2 + slope / r)
    return pair


def exponential(r):
    """A different repulsion, used to test independence of the potential."""
    value = 20000.0 * np.exp(-r / 0.25)
    return value, value / 0.25


def collide(target, energy, impact=0.0, pair=None, quantum=0.0):
    """Integrate one collision; quantum (eV) sets a spring on the target."""
    pair = pair or zbl(target)
    m1, m2 = MASS["Ar"] * U_MASS, MASS[target] * U_MASS
    omega2 = (quantum / HBAR)**2
    speed = np.sqrt(2 * energy / m1)

    def rhs(t, s):
        dx, dy = s[0] - s[2], s[1] - s[3]
        r = np.hypot(dx, dy)
        force = pair(r)[1]
        fx, fy = force * dx / r, force * dy / r
        return [s[4], s[5], s[6], s[7], fx / m1, fy / m1,
                -fx / m2 - omega2 * s[2], -fy / m2 - omega2 * s[3]]

    def separated(t, s):
        return np.hypot(s[0] - s[2], s[1] - s[3]) - START
    separated.terminal = True
    separated.direction = 1

    start = [-START, impact, 0, 0, speed, 0, 0, 0]
    sol = solve_ivp(rhs, (0, 2000), start, method="DOP853", rtol=1e-9,
                    atol=1e-11, max_step=0.5, events=separated,
                    dense_output=True)
    assert sol.status == 1
    end = sol.y[:, -1]
    return {"K": (end[4]**2 + end[5]**2) / speed**2,
            "recoil": 0.5 * m2 * (end[6]**2 + end[7]**2) / energy,
            "ratio": end[4] / speed,
            "angle": np.degrees(np.arctan2(abs(end[5]), end[4])),
            "sol": sol}


def k_angle(theta_deg, m1, m2):
    th = np.radians(theta_deg)
    root = np.sqrt(m2**2 - (m1 * np.sin(th))**2)
    return ((m1 * np.cos(th) + root) / (m1 + m2))**2


M1, M2, MB = MASS["Ar"], MASS["W"], MASS["Be"]
E0 = 500.0
ratio = (M1 - M2) / (M1 + M2)
K180 = ratio**2
transfer = 4 * M1 * M2 / (M1 + M2)**2

# Head-on collision: signed velocity, retained energy and recoil energy
main = collide("W", E0)
assert abs(main["ratio"] - ratio) < 1e-6
assert abs(main["K"] - K180) < 1e-6
assert abs(main["recoil"] - transfer) < 1e-6
assert abs(main["K"] - 0.41) < 0.005

# Independence of incident energy and of the repulsive potential
low, high = collide("W", 100.0), collide("W", 2000.0)
other = collide("W", E0, pair=exponential)
for run in (low, high, other):
    assert abs(run["K"] - K180) < 1e-6

# Retained fraction at other laboratory angles
for b in (0.1, 0.3, 0.6, 1.0):
    run = collide("W", E0, impact=b)
    assert abs(run["K"] - k_angle(run["angle"], M1, M2)) < 1e-6

# Impact parameter that gives 60 degrees, and three such deflections
b60 = brentq(lambda b: collide("W", E0, impact=b)["angle"] - 60.0,
             0.1, 2.0, xtol=1e-8)
run60 = collide("W", E0, impact=b60)
K60 = k_angle(60.0, M1, M2)
assert abs(run60["K"] - K60) < 1e-6
assert K60**3 > K180

# Light target: argon goes forward and its deflection is limited
ratio_be = (M1 - MB) / (M1 + MB)
light = collide("Be", E0)
assert light["ratio"] > 0 and abs(light["ratio"] - ratio_be) < 1e-6
limit_be = np.degrees(np.arcsin(MB / M1))
largest = max(collide("Be", E0, impact=b)["angle"]
              for b in np.arange(0.0, 1.21, 0.05))
assert limit_be - 0.2 < largest < limit_be + 1e-4

# Target bound by a spring: ordinary and artificially stiff
QUANTUM = 0.025
STIFF = 400 * QUANTUM
bound = collide("W", E0, quantum=QUANTUM)
rigid = collide("W", E0, quantum=STIFF)
assert abs(bound["K"] - K180) < 0.005
assert rigid["K"] > 0.99

# Collision time: potential energy above 1 percent of its peak
times = np.linspace(0, main["sol"].t[-1], 10001)
path = main["sol"].sol(times)
distance = np.hypot(path[0] - path[2], path[1] - path[3])
tungsten_pair = zbl("W")
potential = np.array([tungsten_pair(r)[0] for r in distance])
duration = np.ptp(times[potential > 0.01 * potential.max()])
period = 2 * np.pi * HBAR / QUANTUM
assert duration < 0.1 * period

v0 = np.sqrt(2 * E0 / (M1 * U_MASS)) * 100            # km/s
print(f"Argon mass M1: {M1:.3f} u")
print(f"Tungsten mass M2: {M2:.2f} u")
print(f"Mass difference M2 - M1: {M2 - M1:.3f} u")
print(f"Mass sum M2 + M1: {M2 + M1:.3f} u")
print(f"Velocity ratio v1/v, formula: {ratio:.5f} (dimensionless)")
print(f"Velocity ratio v1/v, trajectory: {main['ratio']:.5f} (dimensionless)")
print(f"Retained fraction K(180), formula: {K180:.5f} (dimensionless)")
print(f"Retained fraction, trajectory: {main['K']:.5f} (dimensionless)")
print(f"Retained percentage: {100 * K180:.1f} percent")
print(f"Fraction given to W, formula: {transfer:.5f} (dimensionless)")
print(f"Fraction given to W, trajectory: {main['recoil']:.5f} (dimensionless)")
print(f"Incident energy: {E0:.0f} eV")
print(f"Reflected argon energy: {K180 * E0:.1f} eV")
print(f"Tungsten recoil energy: {transfer * E0:.1f} eV")
print(f"Incident argon speed: {v0:.2f} km/s")
print(f"Reflected argon speed: {abs(ratio) * v0:.2f} km/s")
print(f"Tungsten recoil speed: {(1 + ratio) * v0:.2f} km/s")
print(f"Trajectory K at 100 eV: {low['K']:.5f} (dimensionless)")
print(f"Trajectory K at 2000 eV: {high['K']:.5f} (dimensionless)")
print(f"Trajectory K, exponential potential: {other['K']:.5f} (dimensionless)")
print(f"Closest approach at 500 eV, ZBL: {distance.min():.2f} angstrom")
print(f"K(60) for Ar on W, formula: {K60:.4f} (dimensionless)")
print(f"K(60) for Ar on W, trajectory: {run60['K']:.4f} (dimensionless)")
print(f"Impact parameter for 60 degrees: {b60:.3f} angstrom")
print(f"Three 60-degree deflections, K(60)^3: {K60**3:.4f} (dimensionless)")
print(f"Beryllium mass: {MB:.4f} u")
print(f"Ar on Be velocity ratio, formula: {ratio_be:.4f} (dimensionless)")
print(f"Ar on Be velocity ratio, trajectory: {light['ratio']:.4f} (dimensionless)")
print(f"Ar on Be squared ratio: {ratio_be**2:.4f} (dimensionless)")
print(f"Ar on Be largest angle, formula: {limit_be:.2f} degrees")
print(f"Ar on Be largest angle, trajectory scan: {largest:.2f} degrees")
print(f"Model vibrational quantum: {1000 * QUANTUM:.0f} meV")
print(f"Model vibration period: {period:.0f} fs")
print(f"Collision time (potential > 1% of peak): {duration:.1f} fs")
print(f"K with W on model spring: {bound['K']:.4f} (dimensionless)")
print(f"Stiff-spring vibrational quantum: {STIFF:.0f} eV")
print(f"K with W on stiff spring: {rigid['K']:.4f} (dimensionless)")
print("OK")
```

Printed output:

```
Argon mass M1: 39.948 u
Tungsten mass M2: 183.84 u
Mass difference M2 - M1: 143.892 u
Mass sum M2 + M1: 223.788 u
Velocity ratio v1/v, formula: -0.64298 (dimensionless)
Velocity ratio v1/v, trajectory: -0.64298 (dimensionless)
Retained fraction K(180), formula: 0.41343 (dimensionless)
Retained fraction, trajectory: 0.41343 (dimensionless)
Retained percentage: 41.3 percent
Fraction given to W, formula: 0.58657 (dimensionless)
Fraction given to W, trajectory: 0.58657 (dimensionless)
Incident energy: 500 eV
Reflected argon energy: 206.7 eV
Tungsten recoil energy: 293.3 eV
Incident argon speed: 49.15 km/s
Reflected argon speed: 31.60 km/s
Tungsten recoil speed: 17.55 km/s
Trajectory K at 100 eV: 0.41343 (dimensionless)
Trajectory K at 2000 eV: 0.41343 (dimensionless)
Trajectory K, exponential potential: 0.41343 (dimensionless)
Closest approach at 500 eV, ZBL: 0.81 angstrom
K(60) for Ar on W, formula: 0.8029 (dimensionless)
K(60) for Ar on W, trajectory: 0.8029 (dimensionless)
Impact parameter for 60 degrees: 0.644 angstrom
Three 60-degree deflections, K(60)^3: 0.5177 (dimensionless)
Beryllium mass: 9.0122 u
Ar on Be velocity ratio, formula: 0.6319 (dimensionless)
Ar on Be velocity ratio, trajectory: 0.6319 (dimensionless)
Ar on Be squared ratio: 0.3992 (dimensionless)
Ar on Be largest angle, formula: 13.04 degrees
Ar on Be largest angle, trajectory scan: 13.03 degrees
Model vibrational quantum: 25 meV
Model vibration period: 165 fs
Collision time (potential > 1% of peak): 6.7 fs
K with W on model spring: 0.4139 (dimensionless)
Stiff-spring vibrational quantum: 10 eV
K with W on stiff spring: 1.0000 (dimensionless)
OK
```
